# Why Sliding Reverses the Dipole of Parallel-Stacked Bilayer Boron Nitride

In a tight-binding model of two parallel boron nitride layers, one layer gains a net charge of about 0.0018 electrons per unit cell from the other. This is enough to make the electrostatic potential differ by 0.20 V between the two sides of the bilayer. Sliding one layer by a single bond length, 1.44 Å, in a suitable direction reverses the sign of that step, although no atom has moved vertically. Three things need explaining: why there is a dipole at all when the layers are identical, why it reverses, and why it is so small. The last question is settled by weighing several contributions, some of which oppose each other.

## The model and what it omits

Atomic units are used in the algebra, with electron charge $-1$; numbers are in eV and Å. Each layer is a honeycomb with one $\pi$ orbital per atom. In the bottom layer N is at $\mathbf 0$ and B at $\boldsymbol\tau$. In the top layer N is at $\mathbf s$ and B at $\mathbf s+\boldsymbol\tau$, so the layers are parallel and $\mathbf s$ is the slide. The vector $3\boldsymbol\tau$ is a lattice vector. Three stackings matter most:

- AA, $\mathbf s=0$: each atom lies above its own kind.
- AB, $\mathbf s=-\boldsymbol\tau$: top B lies above bottom N, and top N above a hexagon centre.
- BA, $\mathbf s=+\boldsymbol\tau$: top N lies above bottom B.

With the top layer first, the Hamiltonian at in-plane wavevector $\mathbf k$ is

$$H=\begin{pmatrix}h&W\\W^\dagger&h\end{pmatrix},\qquad h=\begin{pmatrix}\Delta&-tf\\-tf^*&-\Delta\end{pmatrix},\qquad f=\sum_{j=1}^3e^{-i\mathbf k\cdot\boldsymbol\tau_j}.$$

The order within a layer is B, N, and the $\boldsymbol\tau_j$ are $\boldsymbol\tau$ and its rotations by 120° and 240°. Since $h^2=(\Delta^2+t^2|f|^2)\,1$, a single layer has energies $\pm E$ with $E=\sqrt{\Delta^2+t^2|f|^2}$. The lower band is filled: two electrons per layer and cell.

The interlayer block is

$$W_{XY}(\mathbf k)=\sum_{\mathbf D}\gamma(D)\,e^{i\mathbf k\cdot\mathbf D},\qquad \mathbf D=\mathbf r_Y-\mathbf r_X-\mathbf s+\mathbf R .$$

Here $X$ is the top atom, $Y$ the bottom atom, $\mathbf r_N=0$, $\mathbf r_B=\boldsymbol\tau$, and $\mathbf R$ runs over lattice vectors. The hopping depends on distance only:

$$\gamma(D)=\gamma_0\,(d/r)^2e^{-(r-d)/\ell},\qquad r=\sqrt{d^2+D^2}.$$

The parameters are round numbers: $\Delta=3$ eV, $t=2.5$ eV, $\gamma_0=0.5$ eV, $\ell=0.5$ Å, lattice constant 2.5 Å and layer distance $d=3.3$ Å. The cell area is $A=5.41$ Å$^2$.

The model omits the $\sigma$ electrons, distortion of orbitals within a layer, orbital overlap, interlayer matrix elements of $z$, and structural relaxation. In a real bilayer these can change the size of the dipole, and the sign found below is that of the model.

## Why there is no polarization quantum

The out-of-plane polarization is the dipole per area,

$$P=\frac1A\int_{\rm cell}z\,\rho(\mathbf r)\,d^3r,$$

with $z$ running through the whole slab into the vacuum. Moving the origin by $z_0$ changes $P$ by $-z_0Q/A$, where $Q$ is the charge per cell. This vanishes because the slab is neutral. An in-plane dipole is ambiguous because an electron may be assigned to either of two cells separated by a lattice vector. There is no lattice vector along $z$, hence no such choice.

Put the layers at $z=\pm d/2$, each with ionic charge $+2$ per cell, and let $\delta N$ electrons per cell have moved from bottom to top. Then

$$P=\frac1A\left[\frac d2\,(2-2-\delta N)-\frac d2\,(2-2+\delta N)\right]=-\frac{\delta N\,d}{A}.$$

Electrons moving up give a dipole pointing down.

The same conclusion follows from the current that flows during a slow slide. Let $N_t$ count electrons on the top layer, and let $v$, $c$ label filled and empty states of $H$. First-order perturbation theory gives, with a factor 2 for spin and an average over $\mathbf k$,

$$\frac{d\langle N_t\rangle}{ds}=2\left\langle\sum_{v,c}2\,{\rm Re}\,\frac{\langle v|N_t|c\rangle\langle c|\partial_sH|v\rangle}{E_v-E_c}\right\rangle_{\mathbf k},\qquad \langle v|N_t|c\rangle=\frac{\langle v|[H,N_t]|c\rangle}{E_v-E_c}.$$

The commutator contains interlayer hopping alone, so this is the current through the plane between the layers. Its integral is a difference of $\langle N_t\rangle$ between endpoints. Sliding by a full lattice vector only relabels $\mathbf R$ in $W$, which leaves $H$ and $\langle N_t\rangle$ unchanged, so a closed cycle pumps nothing. Numerically, without the self-consistent field treated below, going from AB to BA carries $-3.95\times10^{-3}$ electrons per cell upward, both through AA and through the bridge stacking. The two routes together make a full lattice translation, and no integer separates them.

## What symmetry decides

Replacing $\mathbf s$ by $-\mathbf s$ in $W_{XY}$ gives displacements $\mathbf r_Y-\mathbf r_X+\mathbf s+\mathbf R=-(\mathbf r_X-\mathbf r_Y-\mathbf s-\mathbf R)$. These are the negatives of the displacements in $W_{YX}(\mathbf s)$. Since $\gamma$ is real and depends on length only,

$$W(-\mathbf s)=W(\mathbf s)^\dagger .$$

Exchanging the two layers in $H(\mathbf s)$ therefore produces $H(-\mathbf s)$, and $P(-\mathbf s)=-P(\mathbf s)$. This is the mirror reflection $z\to-z$. Three consequences follow.

- AB and BA have opposite dipoles.
- AA has none, since $\mathbf s=-\mathbf s=0$. The bridge stacking $\mathbf s=-\tfrac32\boldsymbol\tau$ has none either, since there $-\mathbf s=\mathbf s+3\boldsymbol\tau$.
- Near AA the dipole starts at third order in $\mathbf s$. It is odd, and a linear term would need a preferred in-plane direction, which the threefold axis of AA forbids.

The calculated profile agrees with the last point. Between $s=-0.25\,\tau$ and $-0.5\,\tau$, $\delta N$ grows from $0.10$ to $0.66\times10^{-3}$, a factor of 6.5. A pure cubic would give 8; the difference is due to higher odd orders.

If the top layer is turned by 180°, its atoms lie at $\mathbf s-\mathbf r_X$. Inversion through the point $\mathbf s/2$, midway between the layers, then maps each atom onto one of its own kind in the other layer, and the dipole vanishes for every slide. Of these two orientations, only the parallel one allows a dipole.

Symmetry permits a dipole at AB but does not supply its size. For that, electrons must be followed.

## Which mixing moves charge

Take $W$ as a small perturbation of two separate layers. Let $\mathsf X$ be the matrix of first-order amplitudes by which filled states acquire empty ones; its elements are $V_{cv}/(E_v-E_c)=-V_{cv}/(2E)$, where $V$ is the interlayer part of $H$. The normalized projector on the occupied space has the diagonal blocks

$$\mathcal P_{vv}=(1+\mathsf X^\dagger \mathsf X)^{-1}\approx1-\mathsf X^\dagger \mathsf X,\qquad \mathcal P_{cc}\approx \mathsf X\mathsf X^\dagger .$$

Mixing among the filled states does not appear, so the degeneracy of the two layers' valence bands is harmless. The off-diagonal blocks do not contribute, because $N_t$ commutes with the uncoupled Hamiltonian and has no elements between its filled and empty states.

What remains is the probability of filling the top conduction state from the bottom valence state, minus that of emptying the top valence state into the bottom conduction state. With $|v\rangle$, $|c\rangle$ now the eigenvectors of $h$ and a factor 2 for spin,

$$\delta N=2\left\langle\frac{|\langle c|W|v\rangle|^2-|\langle v|W|c\rangle|^2}{4E^2}\right\rangle_{\mathbf k}.$$

Write $u=h/E$, so that $u^2=1$ and the projectors are $(1\pm u)/2$. Then

$$|\langle c|W|v\rangle|^2=\tfrac14{\rm Tr}\,[(1+u)W(1-u)W^\dagger]$$
$$=\tfrac14\left[{\rm Tr}\,WW^\dagger+{\rm Tr}\,uWW^\dagger-{\rm Tr}\,uW^\dagger W-{\rm Tr}\,uWuW^\dagger\right],$$

where the third term uses ${\rm Tr}\,WuW^\dagger={\rm Tr}\,uW^\dagger W$. The other probability follows from $u\to-u$, which reverses the two middle terms. The difference is $\frac12{\rm Tr}(u[W,W^\dagger])$, and

$$\delta N=\left\langle\frac{{\rm Tr}(h[W,W^\dagger])}{4E^3}\right\rangle_{\mathbf k}.$$

At AA, $W=W^\dagger$ and the commutator vanishes: the layers hybridize, but transfers up and down cancel. Hybridization alone is therefore not enough; it must also distinguish up from down.

For $X=Y$ the displacements are $-\mathbf s+\mathbf R$ for both species, so $W_{BB}=W_{NN}\equiv w$. Direct multiplication gives

$$(WW^\dagger)_{BN}=wW_{NB}^*+W_{BN}w^*=(W^\dagger W)_{BN},$$

so the off-diagonal part of the commutator vanishes. Its diagonal elements are $\pm(|W_{BN}|^2-|W_{NB}|^2)$, with the upper sign for B. Multiplying by the diagonal $\pm\Delta$ of $h$ and summing gives $2\Delta(|W_{BN}|^2-|W_{NB}|^2)$, hence

$$\delta N=\left\langle\frac{\Delta\,(|W_{BN}|^2-|W_{NB}|^2)}{2E^3}\right\rangle_{\mathbf k}.$$

On balance, the coupling between bottom N and top B sends electrons up, and the coupling between top N and bottom B sends them down. These are net contributions: with in-plane hopping each band contains both species, so either coupling also moves some charge the other way. Odd orders in $W$ are absent, because changing the sign of all top orbitals turns $W$ into $-W$ without altering $\delta N$. The first correction is thus of fourth order.

## Weighing the contributions at AB

**An isolated vertical pair.** Suppose the vertical hop is the sole interlayer hop and $t=0$. Then $E=\Delta$, $W_{BN}=\gamma_0$, and

$$\delta N=\frac{\gamma_0^2}{2\Delta^2}=\frac{0.25}{18}=13.9\times10^{-3}.$$

This is a filled N level weakly mixed with an empty B level lying $2\Delta$ higher.

**In-plane hopping.** With $t$ restored, the energy denominators grow and each band contains both species. The result becomes

$$\delta N=\tfrac12\gamma_0^2\Delta\langle E^{-3}\rangle=\tfrac12(0.25)(3)(0.01151)=4.3\times10^{-3}.$$

In-plane bonding thus removes about two thirds of the pair value.

**More distant N–B hops of the same direction.** Six bottom N atoms surround the one directly below the top B, at lateral distance 2.5 Å. Their phases sum to $|f|^2-3$: this is $+6$ at $\Gamma$ and $-3$ at the zone corner K, where $f=0$. Each hop is $0.5\,(3.3/4.14)^2e^{-0.84/0.5}\approx0.0592$ eV, so these six alone raise $|W_{BN}|$ to 0.86 eV at $\Gamma$ and lower it to 0.32 eV at K. With the still more distant shells the values are 0.87 and 0.34 eV. The weight $E^{-3}$ favours K, where $E=3.0$ eV, over $\Gamma$, where $E=8.1$ eV. The upward part falls to $3.1\times10^{-3}$.

**Slanted hops in the opposite direction.** Top N has no atom directly below it, but three bottom B atoms lie at lateral distance 1.44 Å. Each hop is

$$0.5\left(\frac{3.3}{3.60}\right)^2e^{-0.30/0.5}\approx0.23\ {\rm eV},$$

almost half the vertical one. At $\Gamma$ they add to 0.69 eV; with the more distant B atoms $|W_{NB}|=0.83$ eV, which nearly equals $|W_{BN}|$. At K their three phases cancel, as do those of every farther threefold set, and $W_{NB}=0$. The opposing net contribution is therefore suppressed where the weight is largest. It amounts to $1.1\times10^{-3}$, about 36% of the upward part.

**The balance.** The net second-order transfer is $(3.11-1.13)\times10^{-3}=1.98\times10^{-3}$. Diagonalizing the four-band Hamiltonian gives $1.97\times10^{-3}$, so the higher orders are negligible here. Vertical hopping alone would have overestimated the dipole by a factor of about 2.2.

The hybridization leaves the direct gap at K equal to $2\Delta$, and the smallest gap found on the $k$ mesh is this one, 6.00 eV. At K the top N and bottom B orbitals are uncoupled: $f$, $W_{NB}$ and $w$ all vanish there, the last because at AB it too is a sum over threefold sets of displacements. These orbitals stay at $\mp\Delta$, while the coupled pair moves out to $\pm\sqrt{\Delta^2+|W_{BN}|^2}$. This makes $2\Delta$ an upper bound on the band gap, not its value: just off K, $w$ and $f$ no longer vanish and couple the top N level to the nearly degenerate bottom N level, which can push the upper valence band above $-\Delta$ between mesh points. Hybridization can thus create a dipole without changing the direct gap at K. The field of that dipole, treated next, does change it: it brings the two uncoupled levels closer by 0.20 eV.

## The field of the dipole acts back

The transferred charge forms two sheets, $-\delta N/A$ on top and $+\delta N/A$ below. The field between them is $4\pi\delta N/A$, pointing up, so the potential above minus that below is $-4\pi\delta N\,d/A=4\pi P$. An electron on the top layer is raised relative to the bottom by

$$U=\frac{4\pi d}{A}\,\delta N .$$

In second order, $U$ changes the upward denominator to $2E+U$ and the downward one to $2E-U$:

$$\delta N(U)=2\left\langle\frac{|\langle c|W|v\rangle|^2}{(2E+U)^2}-\frac{|\langle v|W|c\rangle|^2}{(2E-U)^2}\right\rangle_{\mathbf k}.$$

Differentiating at $U=0$ gives

$$\chi\equiv-\frac{d\,\delta N}{dU}=\left\langle\frac{|\langle c|W|v\rangle|^2+|\langle v|W|c\rangle|^2}{2E^3}\right\rangle_{\mathbf k}>0 .$$

The dipole measures the difference of the two valence-to-conduction transfers, but screening measures their sum, weighted by a further $1/E$. These transfers are not the net $W_{BN}$ and $W_{NB}$ parts weighed above: the two pairs have the same difference but not the same sum. Inserting $U$ into $\delta N=\delta N_0-\chi U$ gives

$$\delta N=\frac{\delta N_0}{1+4\pi\chi d/A}.$$

The calculated response at AB is $\chi=7.55\times10^{-4}$ eV$^{-1}$, and $4\pi d/A$ corresponds to 110.3 eV per electron. The denominator is $1+0.083$. The linear formula gives $1.82\times10^{-3}$ and the self-consistent solution $1.83\times10^{-3}$, about 8% below the unscreened value. This is screening by interlayer transfer alone; the polarizability of each layer is not included.

The final polarization is

$$P_{AB}=-\frac{1.826\times10^{-3}\times3.3}{5.41}=-1.11\times10^{-3}\ e/\text{Å}=-1.8\ {\rm pC/m},$$

and $P_{BA}=+1.8$ pC/m. The potential step is $-0.20$ V at AB and reverses at BA.

## Where the estimate holds and where it fails

The unscreened dipole scales as $\gamma_0^2$ in second order. A 20% larger interlayer hopping would raise it by 44%. The result also depends on the decay length $\ell$, which sets the strength of the slanted hops. The model therefore supports a dipole of the order of 1 pC/m for parameters of this size; it does not predict even the first digit.

The dependence on $\Delta$ shows a sharper limit. For $\Delta\gg t$, $E\to\Delta$, and the zone average of $|W_{XY}|^2$ is the sum of $\gamma(D)^2$ over its hops. The isolated-pair law $\Delta^{-2}$ returns, with $\gamma_0^2$ replaced by the sum of squared hops between bottom N and top B minus the sum of squared hops between top N and bottom B. The leading terms give $0.25+6(0.0592)^2-3(0.23)^2\approx0.11$ eV$^2$ in place of $0.25$ eV$^2$. For small $\Delta$ the average is dominated by the two corners of the zone. There $E^2\approx\Delta^2+v^2\kappa^2$, with $\kappa$ the distance from the corner and $v=\sqrt3\,at/2$, where $a$ is the lattice constant. With vertical hopping $\gamma_0$ alone,

$$\delta N\to\frac{\gamma_0^2}{2}\,\frac{2A}{(2\pi)^2}\,2\pi\int_0^\infty\frac{\Delta\,\kappa\,d\kappa}{(\Delta^2+v^2\kappa^2)^{3/2}}=\frac{\gamma_0^2A}{2\pi v^2}\,{\rm sgn}\,\Delta .$$

The integral equals ${\rm sgn}\,\Delta/v^2$, so the formula tends to a finite value as $\Delta\to0$. That cannot be right at $\Delta=0$: all atoms are then alike, AB stacking has an inversion centre, and the dipole must vanish. The expansion has failed because the gap $2\Delta$ is no longer large compared with the interlayer coupling. With $\Delta=3$ eV and a coupling of 0.34 eV at K, the example is far from this regime.

The mirror makes AB and BA equal in energy without a field. A vertical field $\mathcal E$ adds $-P\mathcal E$ per area to leading order and favours one of them. Whether the bilayer then switches depends on the energy barrier between the stackings and, in real samples, on the motion of domain walls. This electronic model determines neither. The numerical output below gives the sliding profile along $\boldsymbol\tau$ and the separate contributions.

## Numbers as computed

```
lattice constant a = 2.50 angstrom
layer distance d = 3.30 angstrom
N-to-B distance |tau| = 1.4434 angstrom
cell area A = 5.4127 angstrom^2
on-site energy Delta = 3.00 eV
in-plane hopping t = 2.50 eV
vertical interlayer hopping = 0.50 eV
hopping decay length = 0.50 angstrom
band gap at AB, on the k mesh = 6.000 eV
one-layer E at K = 3.000 eV, at Gamma = 8.078 eV
AB |W_BN| at K = 0.3353 eV, at Gamma = 0.8749 eV
AB |W_NB| at K = 0.0000 eV, at Gamma = 0.8282 eV
zone average of 1/E^3 = 0.011512 eV^-3
Transfers at AB, in 1e-3 electrons per cell:
  vertical hopping only, second order = 4.3169
  upward part (W_BN), second order = 3.1050
  downward part (W_NB), second order = 1.1261
  net, second order = 1.9789
  net, diagonalization = 1.9748
  net, with self-consistent field = 1.8264
  net, linear screening formula = 1.8229
Sliding profile without field, 1e-3 electrons per cell:
  s = -2.00 tau: dN = -1.9748
  s = -1.50 tau: dN = -0.0000
  s = -1.00 tau: dN = +1.9748
  s = -0.75 tau: dN = +1.5207
  s = -0.50 tau: dN = +0.6593
  s = -0.25 tau: dN = +0.1021
  s = +0.00 tau: dN = +0.0000
  s = +0.50 tau: dN = -0.6593
  s = +1.00 tau: dN = -1.9748
Charge pumped upward from AB to BA, 1e-3 electrons per cell:
  route through AA = -3.9495
  route through bridge = -3.9496
  endpoint difference = -3.9496
field energy per transferred electron = 110.32 eV
response chi = 0.000755 electrons per eV
screening factor 1 + chi*stiffness = 1.0833
P(AB) without field = -0.001204 e/angstrom = -1.929 pC/m
P(AB) self-consistent = -0.001113 e/angstrom = -1.784 pC/m
P(BA) self-consistent = +0.001113 e/angstrom = +1.784 pC/m
electron energy, top minus bottom, at AB = +0.2015 eV
potential step at AB, above minus below = -0.2015 V
```
